**Kernel, Fukui function and the HOMO level at fractional electron number**

For the exact functional, $C=\iint n_H f_{\rm Hxc}F=\partial\varepsilon_H/\partial N$ vanishes between integers, where $n_H$ is the HOMO density, $f_{\rm Hxc}$ the Hartree-exchange-correlation kernel, $F=\partial n/\partial N$ the Fukui function and $\varepsilon_H$ the HOMO level. The program inverts the Kohn–Sham equation for a two-electron lattice model and asserts that the level read from the density tail agrees with $E_2-E_1$. It also asserts that the HOMO average of the potential response is less than 2% of the average of its magnitude; the output shows about 0.1%. For a frozen hydrogen 1s orbital with LDA exchange, it compares the closed form of $C$ with second differences of energies found by quadrature. For beryllium in spin-restricted LDA, it asserts that $C$ from linear response agrees with the slope of $\varepsilon_H$ and with the second difference of the total energy. The output gives $C=8.09$ eV at $N=3.5$, and a second basis changes this by 0.0002 eV. The integral of $C$ from $N=3$ to $N=4$ reproduces the 8.04 eV rise of the level.

## Numerical verification

```python
"""
Result under test: in exact Kohn-Sham theory the HOMO level is constant between
integer electron numbers, so that
    C = d(eps_H)/dN = double integral of n_H(r) f_Hxc(r,r') F(r') = 0,
with n_H the HOMO density, F = dn/dN the Fukui function and f_Hxc the
Hartree-exchange-correlation kernel. In LDA, C = d2E/dN2 is not zero.
Part A: exact two-electron lattice model, Kohn-Sham inversion for 1 < N < 2.
Part B: frozen hydrogen 1s orbital, exchange-only LDA, closed form.
Part C: beryllium atom, 3 <= N <= 4, spin-restricted LDA, linear response.
Parts B and C work in hartree and bohr inside; printed energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.integrate import cumulative_trapezoid
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from pyscf.dft import libxc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# ---------------- Part A: exact lattice model ----------------
length = 1e-10                                   # length unit a in metres
unit_ev = const.hbar**2 / (const.m_e * length**2) / const.e
half_box, step = 27.0, 0.3
num = int(round(2 * half_box / step)) + 1
x = np.linspace(-half_box, half_box, num)
depth, repulsion = 1.875, 0.6                    # in units hbar^2/(m a^2)
kinetic = (np.diag(np.full(num, 1.0)) - 0.5 * np.diag(np.ones(num - 1), 1)
           - 0.5 * np.diag(np.ones(num - 1), -1)) / step**2
h_one = kinetic + np.diag(-depth / np.cosh(x)**2)
levels, states = np.linalg.eigh(h_one)
energy1 = levels[0]
density1 = states[:, 0]**2                       # sums to one over the lattice

pair = repulsion * np.exp(-(x[:, None] - x[None, :])**2)
h_sparse, identity = sp.csc_matrix(h_one), sp.identity(num, format="csc")
h_two = (sp.kron(h_sparse, identity) + sp.kron(identity, h_sparse)
         + sp.diags(pair.ravel())).tocsc()
# The shift lies below the ground state because the interaction is repulsive.
shifted = (h_two - 2 * energy1 * sp.identity(num**2, format="csc")).tocsc()
solver = splu(shifted, permc_spec="MMD_AT_PLUS_A", diag_pivot_thresh=0.0,
              options=dict(SymmetricMode=True))
psi = np.abs(np.outer(states[:, 0], states[:, 0])).ravel()
for _ in range(80):
    psi = solver.solve(psi)
    psi /= np.linalg.norm(psi)
energy2 = psi @ (h_two @ psi)
assert np.linalg.norm(h_two @ psi - energy2 * psi) < 1e-9
density2 = 2 * np.sum(psi.reshape(num, num)**2, axis=1)
affinity_level = energy2 - energy1

# Dropping the repulsion bounds energies of three or more electrons from below;
# these bounds keep all of them above the line through energy1 and energy2.
assert 2 * levels[0] + levels[1] > energy1 + 2 * affinity_level
assert levels[1] > affinity_level and affinity_level < 0
assert 0 > energy1 - affinity_level

tail = int(np.argmin(np.abs(x - 20.0)))


def invert(fraction):
    """Kohn-Sham orbital, level and potential, the potential zero in the tail."""
    density = (1 - fraction) * density1 + fraction * density2
    orbital = np.sqrt(density / (1 + fraction))
    local_kinetic = (kinetic @ orbital) / orbital
    level = local_kinetic[tail]
    return orbital, level, level - local_kinetic


fractions = (0.3, 0.5, 0.7)
tail_levels = [invert(f)[1] for f in fractions]
assert max(abs(e - affinity_level) for e in tail_levels) < 5e-4
df = 0.01
response = (invert(0.5 + df)[2] - invert(0.5 - df)[2]) / (2 * df)
weight = invert(0.5)[0]**2
exact_contraction = np.sum(weight * response)
mean_abs_response = np.sum(weight * np.abs(response))
assert abs(exact_contraction) < 0.02 * mean_abs_response

print("A: exact lattice model, two electrons")
print(f"length unit a = {length*1e9:.2f} nm, lattice step = {step:.2f} a")
print(f"energy unit hbar^2/(m a^2) = {unit_ev:.4f} eV")
print(f"well depth = {depth:.3f} units = {depth*unit_ev:.4f} eV")
print(f"repulsion strength = {repulsion:.3f} units = {repulsion*unit_ev:.4f} eV")
print(f"E1 = {energy1*unit_ev:.4f} eV")
print(f"E2 = {energy2*unit_ev:.4f} eV")
print(f"E2 - E1 = {affinity_level*unit_ev:.4f} eV")
for f, e in zip(fractions, tail_levels):
    print(f"HOMO level from density tail, N = {1+f:.1f}: {e*unit_ev:.4f} eV")
print(f"HOMO average of |dv_s/dN|, N = 1.5: {mean_abs_response*unit_ev:.4f} eV")
print(f"HOMO average of dv_s/dN, N = 1.5: {exact_contraction*unit_ev:.1e} eV")

# ---------------- Part B: frozen hydrogen 1s, exchange-only LDA ----------------
t = np.linspace(np.log(1e-6), np.log(40.0), 6001)
r = np.exp(t)
shell = 4 * np.pi * r**3                          # volume element per unit t
n_1s = np.exp(-2 * r) / np.pi


def frozen_energy(f):
    """Hartree plus LDA exchange energy of f times the 1s density."""
    n = f * n_1s
    charge = cumulative_trapezoid(shell * n, t, initial=0)
    outer = cumulative_trapezoid(shell * n / r, t, initial=0)
    potential = charge / r + outer[-1] - outer
    hartree = 0.5 * np.trapezoid(shell * n * potential, t) if hasattr(
        np, "trapezoid") else 0.5 * np.trapz(shell * n * potential, t)
    integrand = shell * n**(4 / 3)
    area = np.sum((integrand[1:] + integrand[:-1]) / 2) * (t[1] - t[0])
    return hartree - 0.75 * (3 / np.pi)**(1 / 3) * area


x_coefficient = 9 / 64 * (3 / np.pi**2)**(1 / 3)


def frozen_curvature(f):
    return 5 / 8 - x_coefficient * f**(-2 / 3)


print("B: frozen H 1s orbital, exchange-only LDA")
for f in (0.02, 0.5, 1.0):
    d = 0.01 * f
    numeric = (frozen_energy(f + d) - 2 * frozen_energy(f)
               + frozen_energy(f - d)) / d**2
    assert abs(numeric - frozen_curvature(f)) < 2e-4
    print(f"C at occupation {f:.2f}: {frozen_curvature(f)*HARTREE_EV:.3f} eV")
zero_occupation = (x_coefficient / (5 / 8))**1.5
assert frozen_curvature(0.02) < 0 < frozen_curvature(0.5)
print(f"exchange coefficient = {x_coefficient:.5f} (Hartree term 0.625)")
print(f"occupation where C changes sign = {zero_occupation:.4f}")

# ---------------- Part C: beryllium in spin-restricted LDA ----------------
t = np.linspace(np.log(1e-6), np.log(60.0), 700)
r = np.exp(t)
volume = 4 * np.pi * r**3 * (t[1] - t[0])
CHARGE = 4


def lda(n):
    """Energy per electron, potential, exchange kernel, correlation kernel."""
    n = np.maximum(n, 1e-40)
    v_x = -(3 * n / np.pi)**(1 / 3)
    e_c, v_c, k_c = libxc.eval_xc(",lda_c_pw", n, spin=0, deriv=2)[:3]
    return (0.75 * v_x + np.ravel(e_c), v_x + np.ravel(v_c[0]),
            v_x / (3 * n), np.ravel(k_c[0]))


class Atom:
    """Atom in a basis of s Gaussians with exponents smallest * ratio**k."""

    def __init__(self, smallest, ratio, size):
        a = smallest * ratio**np.arange(size)
        p = a[:, None] + a[None, :]
        prod = a[:, None] * a[None, :]
        self.size = size
        self.overlap = (2 * np.sqrt(prod) / p)**1.5
        self.core = self.overlap * (3 * prod / p
                                    - 2 * CHARGE * np.sqrt(p / np.pi))
        s, q = self.overlap.ravel(), p.ravel()
        coulomb = 2 / np.sqrt(np.pi) * np.sqrt(
            q[:, None] * q[None, :] / (q[:, None] + q[None, :]))
        self.eri = s[:, None] * s[None, :] * coulomb
        self.basis = (2 * a / np.pi)**0.75 * np.exp(-a * r[:, None]**2)

    def solve(self, electrons):
        """Self-consistent energy, levels, orbitals and density."""
        occ = np.array([2.0, electrons - 2.0])
        c = eigh(self.core, self.overlap)[1]
        dm = (c[:, :2] * occ) @ c[:, :2].T
        for _ in range(600):
            n = np.einsum("gi,ij,gj->g", self.basis, dm, self.basis,
                          optimize=True)
            e_xc, v_xc = lda(n)[:2]
            j = (self.eri @ dm.ravel()).reshape(self.size, self.size)
            fock = self.core + j + self.basis.T @ (
                (volume * v_xc)[:, None] * self.basis)
            eps, c = eigh(fock, self.overlap)
            n_out = (self.basis @ c[:, :2])**2 @ occ
            if np.sum(volume * np.abs(n_out - n)) < 1e-8:
                energy = np.sum(dm * (self.core + 0.5 * j)) + np.sum(
                    volume * n * e_xc)
                return energy, eps, c, n
            dm = dm + 0.4 * ((c[:, :2] * occ) @ c[:, :2].T - dm)
        raise RuntimeError("self-consistency not reached")

    def contraction(self, electrons):
        """Kernel contracted with HOMO density and linear-response Fukui function."""
        _, eps, c, n = self.solve(electrons)
        size = self.size
        occ = np.zeros(size)
        occ[:2] = 2.0, electrons - 2.0
        transform = np.einsum("ip,jq->ijpq", c, c).reshape(size**2, size**2)
        orb = self.basis @ c
        pairs = (orb[:, :, None] * orb[:, None, :]).reshape(len(r), size**2)
        k_x, k_c = lda(n)[2:]
        parts = [transform.T @ self.eri @ transform,
                 pairs.T @ ((volume * k_x)[:, None] * pairs),
                 pairs.T @ ((volume * k_c)[:, None] * pairs)]
        kernel = sum(parts)
        d_occ = occ[:, None] - occ[None, :]
        d_eps = eps[:, None] - eps[None, :]
        active = np.abs(d_occ) > 1e-12
        ratio = np.where(active, d_occ / np.where(active, d_eps, 1.0), 0.0)
        homo = size + 1                           # index of the pair (2s, 2s)
        source = np.zeros(size**2)
        source[homo] = 1.0
        change = np.linalg.solve(
            np.eye(size**2) - ratio.ravel()[:, None] * kernel, source)
        terms = np.array([part[homo] @ change for part in parts])
        return terms, kernel[homo, homo], pairs @ change, pairs[:, homo]


be = Atom(0.03, 2.3, 16)
terms, frozen, fukui, n_homo = be.contraction(3.5)
curvature = terms.sum()
d = 0.02
plus, middle, minus = be.solve(3.5 + d), be.solve(3.5), be.solve(3.5 - d)
slope_level = (plus[1][1] - minus[1][1]) / (2 * d)
second_energy = (plus[0] - 2 * middle[0] + minus[0]) / d**2
janak_slope = (plus[0] - minus[0]) / (2 * d)
fukui_error = np.sum(volume * np.abs(fukui - (plus[3] - minus[3]) / (2 * d)))
assert abs(curvature - slope_level) < 5e-5
assert abs(curvature - second_energy) < 5e-5
assert abs(janak_slope - middle[1][1]) < 5e-5
assert fukui_error < 1e-3
assert 0 < curvature < frozen

nodes, gauss = np.polynomial.legendre.leggauss(5)
drift_integral = sum(0.5 * g * be.contraction(3.5 + 0.5 * u)[0].sum()
                     for u, g in zip(nodes, gauss))
ion, neutral = be.solve(3.0), be.solve(4.0)
drift = neutral[1][1] - ion[1][1]
assert abs(drift - drift_integral) < 5e-5
midpoint = middle[0] - 0.5 * (ion[0] + neutral[0])
assert abs(midpoint + curvature / 8) < 0.05 * curvature / 8
other_basis = Atom(0.025, 2.1, 18).contraction(3.5)[0].sum()
assert abs(other_basis - curvature) < 1e-3

ev = HARTREE_EV
print("C: Be atom, spin-restricted LDA, N = 3.5 unless stated")
print(f"Hartree part of C = {terms[0]*ev:.4f} eV")
print(f"exchange part of C = {terms[1]*ev:.4f} eV")
print(f"correlation part of C = {terms[2]*ev:.4f} eV")
print(f"C from kernel and Fukui function = {curvature*ev:.4f} eV")
print(f"the same C in joule = {curvature*ev*const.e:.4e} J")
print(f"C from slope of HOMO level = {slope_level*ev:.4f} eV")
print(f"C from second difference of energy = {second_energy*ev:.4f} eV")
print(f"C in second basis (18 functions) = {other_basis*ev:.4f} eV")
print(f"frozen-orbital value of C = {frozen*ev:.4f} eV")
print(f"integral of |F - n_H| = {np.sum(volume*np.abs(fukui-n_homo)):.4f}")
print(f"HOMO level at N = 3: {ion[1][1]*ev:.4f} eV")
print(f"HOMO level at N = 3.5: {middle[1][1]*ev:.4f} eV")
print(f"dE/dN at N = 3.5: {janak_slope*ev:.4f} eV")
print(f"HOMO level at N = 4: {neutral[1][1]*ev:.4f} eV")
print(f"drift of HOMO level, N = 3 to 4: {drift*ev:.4f} eV")
print(f"integral of C over N = 3 to 4: {drift_integral*ev:.4f} eV")
print(f"E(4) - E(3) = {(neutral[0]-ion[0])*ev:.4f} eV")
print(f"E(3.5) minus chord = {midpoint*ev:.4f} eV")
print(f"estimate -C/8 = {-curvature/8*ev:.4f} eV")
print("PASS")
```

It prints:

```
A: exact lattice model, two electrons
length unit a = 0.10 nm, lattice step = 0.30 a
energy unit hbar^2/(m a^2) = 7.6200 eV
well depth = 1.875 units = 14.2874 eV
repulsion strength = 0.600 units = 4.5720 eV
E1 = -8.6072 eV
E2 = -14.5837 eV
E2 - E1 = -5.9765 eV
HOMO level from density tail, N = 1.3: -5.9768 eV
HOMO level from density tail, N = 1.5: -5.9766 eV
HOMO level from density tail, N = 1.7: -5.9766 eV
HOMO average of |dv_s/dN|, N = 1.5: 0.5050 eV
HOMO average of dv_s/dN, N = 1.5: 4.9e-04 eV
B: frozen H 1s orbital, exchange-only LDA
C at occupation 0.02: -17.912 eV
C at occupation 0.50: 12.923 eV
C at occupation 1.00: 14.434 eV
exchange coefficient = 0.09455 (Hartree term 0.625)
occupation where C changes sign = 0.0588
C: Be atom, spin-restricted LDA, N = 3.5 unless stated
Hartree part of C = 9.1525 eV
exchange part of C = -0.9582 eV
correlation part of C = -0.1059 eV
C from kernel and Fukui function = 8.0884 eV
the same C in joule = 1.2959e-18 J
C from slope of HOMO level = 8.0883 eV
C from second difference of energy = 8.0884 eV
C in second basis (18 functions) = 8.0886 eV
frozen-orbital value of C = 8.9057 eV
integral of |F - n_H| = 0.3378
HOMO level at N = 3: -13.6382 eV
HOMO level at N = 3.5: -9.4575 eV
dE/dN at N = 3.5: -9.4576 eV
HOMO level at N = 4: -5.5993 eV
drift of HOMO level, N = 3 to 4: 8.0388 eV
integral of C over N = 3 to 4: 8.0388 eV
E(4) - E(3) = -9.5116 eV
E(3.5) minus chord = -1.0080 eV
estimate -C/8 = -1.0111 eV
PASS
```
